# Where Conduction Loss Equals Dipolar Loss in a Low-k Film: a program that tests the result

```python
# Result under test: in a film with relative permittivity k, dc conductivity
# sigma and constant dipolar loss tangent tan_d, conduction loss equals dipolar
# loss at f_c = sigma / (2 pi eps0 k tan_d), which is near 720 Hz for
# k = 2.5, sigma = 1e-10 S/m, tan_d = 0.001.
# Independent road: time integration of many Debye relaxators under a
# sinusoidal field, with losses taken from the work done in one cycle.
# g: relaxator strength per unit ln(tau); tau: relaxation time.
import numpy as np
from scipy.constants import epsilon_0 as eps0, e as q, k as kB, pi
from scipy.optimize import brentq, minimize_scalar

k, sigma, tan_d = 2.5, 1e-10, 1e-3
eps = eps0 * k
tau_M = eps / sigma
f_c = sigma / (2 * pi * eps * tan_d)
w_c = 2 * pi * f_c

# Flat distribution of relaxation times, midpoint grid in ln(tau)
tau_min, tau_max, modes = 1e-9, 1e2, 440
dln = np.log(tau_max / tau_min) / modes
tau = tau_min * np.exp((np.arange(modes) + 0.5) * dln)
g = 2 * k * tan_d / pi
strength = g * dln
# background permittivity chosen so that the total is k at the crossover
eps_inf = k - g * np.log(1 / (w_c * tau_min))


def cycle(f, steps=2000):
    """Work per cycle (J/m3 for 1 V/m amplitude) and real permittivity."""
    period = 1 / f
    field = np.cos(2 * pi * np.arange(steps + 1) / steps)
    r = period / steps / (2 * tau)
    a = (1 - r) / (1 + r)
    b = r * strength / (1 + r)
    pair = field[:-1] + field[1:]
    p = np.zeros(modes)
    for s in pair:
        p = a * p + b * s
    p = p / (1 - a**steps)          # start value of the periodic solution
    total = [p.sum()]
    for s in pair:
        p = a * p + b * s
        total.append(p.sum())
    total = np.array(total)
    w_dip = eps0 * np.sum(0.5 * pair * np.diff(total))
    w_con = sigma * np.mean(field[:-1]**2) * period
    eps_r = eps_inf + 2 * np.mean(total[:-1] * field[:-1])
    return w_con, w_dip, eps_r


def log_ratio(lnf):
    wc, wd, _ = cycle(np.exp(lnf))
    return np.log(wc / wd)


f_num = np.exp(brentq(log_ratio, np.log(100), np.log(5000), xtol=1e-8))
assert abs(f_num / f_c - 1) < 1e-4
assert abs(f_c / 720 - 1) < 0.005

wc0, wd0, er0 = cycle(f_c)
tan_c_num = wc0 / (pi * eps0 * er0)
tan_d_num = wd0 / (pi * eps0 * er0)
assert abs(er0 - k) < 1e-5
assert abs(tan_c_num / tan_d - 1) < 1e-4
assert abs(tan_d_num / tan_d - 1) < 1e-4

wc1, wd1, er1 = cycle(f_c / 10)
wc2, wd2, er2 = cycle(f_c * 10)
assert abs(wc1 / wd1 / 10 - 1) < 1e-3
assert abs(wc2 / wd2 / 0.1 - 1) < 1e-3
drift = g * np.log(10)
assert abs((er1 - er0) / drift - 1) < 2e-3
assert abs((er0 - er2) / drift - 1) < 2e-3

# Test capacitor
d, diameter, volt, T = 200e-9, 1e-3, 0.01, 300.0
area = pi * diameter**2 / 4
C = eps * area / d
R_par = d / (sigma * area)

# Series resistance: full impedance of the lossy capacitor plus 50 ohm
R_s = 50.0
Y = 1 / R_par + 1j * w_c * C * (1 - 1j * tan_d)
Z = R_s + 1 / Y
tan_tot = Y.real / Y.imag
extra = Z.real / (-Z.imag) - tan_tot
assert abs(tan_tot - (tan_c_num + tan_d_num)) < 1e-6
assert abs(extra / (w_c * R_s * C) - 1) < 1e-3

# Non-conducting layer in series with the conducting remainder
layer = 5e-9
part = layer / d
eps_stack = 1 / (part / k + (1 - part) / (k * (1 - 1j * tan_d)))
tan_stack = -eps_stack.imag / eps_stack.real
assert abs(tan_stack / ((1 - part) * tan_d) - 1) < 1e-4


# Poole-Frenkel lowering (volt) by direct maximization of the barrier.
# The factors below are for trap release along the field. The conductivity
# rises by the same factor only if the traps are compensated and escape in
# other directions is neglected; otherwise it rises much less.
def lowering(E):
    def minus_barrier(lnr):
        r = np.exp(lnr)
        return q / (4 * pi * eps * r) + E * r
    res = minimize_scalar(minus_barrier, bounds=(np.log(1e-10), np.log(1e-5)),
                          method="bounded", options={"xatol": 1e-9})
    return res.fun


E_test, E_use = volt / d, 1.0 / 30e-9
low_test, low_use = lowering(E_test), lowering(E_use)
for E, low in ((E_test, low_test), (E_use, low_use)):
    assert abs(low / np.sqrt(q * E / (pi * eps)) - 1) < 1e-6
vT = kB * T / q
assert low_test < vT < low_use
gain_field = np.exp(low_use / vT)

E_act, T_use = 0.5, 378.0
vT_use = kB * T_use / q
gain_heat = np.exp(E_act / vT - E_act / vT_use)
gain_both = np.exp(E_act / vT - (E_act - low_use) / vT_use)
sigma_intact = 1e-13

print(f"relative permittivity k = {k}")
print(f"dc conductivity = {sigma:.1e} S/m")
print(f"dipolar loss tangent = {tan_d}")
print(f"vacuum permittivity = {eps0:.4e} F/m")
print(f"film permittivity eps0*k = {eps:.4e} F/m")
print(f"relaxation time eps0*k/sigma = {tau_M:.4f} s")
print(f"crossover angular frequency = {w_c:.1f} rad/s")
print(f"crossover frequency, formula = {f_c:.2f} Hz")
print(f"crossover frequency, time integration = {f_num:.2f} Hz")
print(f"conduction loss tangent there, integrated = {tan_c_num:.6f}")
print(f"dipolar loss tangent there, integrated = {tan_d_num:.6f}")
print(f"total loss tangent there = {tan_tot:.6f}")
print(f"loss ratio cond/dip at f_c/10, integrated = {wc1/wd1:.4f}")
print(f"loss ratio cond/dip at 10 f_c, integrated = {wc2/wd2:.5f}")
for f in (10.0, 100.0, 1e4, 1e6, 1e9):
    t = sigma / (2 * pi * f * eps)
    print(f"at {f:.0e} Hz: conduction tan = {t:.3e}, total = {t+tan_d:.6f}")
print(f"dipolar eps'' = {k*tan_d:.4f}")
print(f"relaxator strength g per unit ln(tau) = {g:.6f}")
print(f"drift of eps' per decade, formula = {drift:.5f}")
print(f"drift of eps' per decade, integrated = {er1-er0:.5f}")
print(f"drift relative to k = {100*drift/k:.3f} % per decade")
print(f"film thickness = {d*1e9:.0f} nm")
print(f"electrode diameter = {diameter*1e3:.1f} mm")
print(f"capacitance = {C*1e12:.2f} pF")
print(f"parallel resistance = {R_par/1e9:.3f} Gohm")
print(f"series resistance = {R_s:.0f} ohm")
print(f"loss tangent added by it at f_c = {extra:.2e}")
print(f"non-conducting layer = {layer*1e9:.0f} nm")
print(f"conduction tan at f_c with layer = {tan_stack:.6f}")
print(f"test signal = {volt*1e3:.0f} mV")
print(f"test field = {E_test/1e8:.1e} MV/cm")
print(f"temperature = {T:.0f} K, kT/e = {vT*1e3:.2f} mV")
print(f"barrier lowering at test field = {low_test*1e3:.1f} meV")
print(f"use field, 1 V over 30 nm = {E_use/1e8:.3f} MV/cm")
print(f"barrier lowering at use field = {low_use*1e3:.0f} meV")
print(f"release-rate factor along the field, use field = {gain_field:.1e}")
print(f"crossover at use field, 300 K, if sigma follows this rate = {f_c*gain_field/1e6:.0f} MHz")
print(f"activation energy (rough) = {E_act} eV")
print(f"temperature of use = {T_use:.0f} K")
print(f"conductivity factor, heat alone = {gain_heat:.0f}")
print(f"crossover, heat alone = {f_c*gain_heat/1e3:.0f} kHz")
print(f"release-rate factor along the field, field and heat = {gain_both:.1e}")
print(f"crossover, field and heat, if sigma follows this rate = {f_c*gain_both/1e6:.0f} MHz")
print(f"intact film conductivity (rough) = {sigma_intact:.0e} S/m")
print(f"crossover of intact film = {f_c*sigma_intact/sigma:.2f} Hz")
print("PASS")
```

Output:

```
relative permittivity k = 2.5
dc conductivity = 1.0e-10 S/m
dipolar loss tangent = 0.001
vacuum permittivity = 8.8542e-12 F/m
film permittivity eps0*k = 2.2135e-11 F/m
relaxation time eps0*k/sigma = 0.2214 s
crossover angular frequency = 4517.6 rad/s
crossover frequency, formula = 719.00 Hz
crossover frequency, time integration = 719.01 Hz
conduction loss tangent there, integrated = 0.001000
dipolar loss tangent there, integrated = 0.001000
total loss tangent there = 0.002000
loss ratio cond/dip at f_c/10, integrated = 10.0002
loss ratio cond/dip at 10 f_c, integrated = 0.10000
at 1e+01 Hz: conduction tan = 7.190e-02, total = 0.072900
at 1e+02 Hz: conduction tan = 7.190e-03, total = 0.008190
at 1e+04 Hz: conduction tan = 7.190e-05, total = 0.001072
at 1e+06 Hz: conduction tan = 7.190e-07, total = 0.001001
at 1e+09 Hz: conduction tan = 7.190e-10, total = 0.001000
dipolar eps'' = 0.0025
relaxator strength g per unit ln(tau) = 0.001592
drift of eps' per decade, formula = 0.00366
drift of eps' per decade, integrated = 0.00366
drift relative to k = 0.147 % per decade
film thickness = 200 nm
electrode diameter = 1.0 mm
capacitance = 86.93 pF
parallel resistance = 2.546 Gohm
series resistance = 50 ohm
loss tangent added by it at f_c = 1.96e-05
non-conducting layer = 5 nm
conduction tan at f_c with layer = 0.000975
test signal = 10 mV
test field = 5.0e-04 MV/cm
temperature = 300 K, kT/e = 25.85 mV
barrier lowering at test field = 10.7 meV
use field, 1 V over 30 nm = 0.333 MV/cm
barrier lowering at use field = 277 meV
release-rate factor along the field, use field = 4.5e+04
crossover at use field, 300 K, if sigma follows this rate = 33 MHz
activation energy (rough) = 0.5 eV
temperature of use = 378 K
conductivity factor, heat alone = 54
crossover, heat alone = 39 kHz
release-rate factor along the field, field and heat = 2.7e+05
crossover, field and heat, if sigma follows this rate = 193 MHz
intact film conductivity (rough) = 1e-13 S/m
crossover of intact film = 0.72 Hz
PASS
```
